# One- and two-excitation polaritons of a Morse vibration in an infrared cavity: test program

```python
"""
Result under test: a Morse vibration with a linear dipole, resonant with one
infrared cavity mode, has one-excitation levels w10 +- G and two-excitation
levels 2*w10 + eps*G, where
    eps^3 + alpha*eps^2 - (2 + r2)*eps - 2*alpha = 0.
Symbols (Hartree atomic units):
  mass, depth, a : reduced mass and Morse parameters, V = depth*(1-exp(-a*x))^2
  w10, w21       : vibrational transition energies; Delta = w10 - w21
  x10, x21       : position matrix elements; r2 = (x21/x10)^2
  lam, slope     : cavity coupling strength and dipole derivative
  G              : lam*sqrt(w10/2)*slope*x10;  alpha = Delta/G
The reference is diagonalization of the full Hamiltonian
  p^2/2m + V + P^2/2 + (wc*Q - lam*dipole)^2/2.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants

mass, depth, a, slope = 12500.0, 0.4, 1.2, 1.0
lam_example = 0.02
lam_scan = [0.005, 0.01, 0.02, 0.04, 0.08]
to_cm = physical_constants["hartree-inverse meter relationship"][0] / 100
bohr_nm = physical_constants["Bohr radius"][0] * 1e9
micro = 1e6

# Derived Morse formulas
w0 = a * np.sqrt(2 * depth / mass)
Delta = a**2 / mass
w10 = w0 - Delta
w21 = w10 - Delta
N = np.sqrt(2 * mass * depth) / a - 0.5
x10 = np.sqrt(2 * (N - 1)) / (a * (2 * N - 1))
r2 = 4 * (N - 2) * (2 * N - 1) / (2 * N - 3)**2

# Vibrational eigenstates on a uniform grid (sinc basis)
x = np.linspace(-0.8, 1.6, 201)
dx = x[1] - x[0]
index = np.arange(len(x))
difference = index[:, None] - index[None, :]
safe = np.where(difference == 0, 1, difference)
kinetic = np.where(difference == 0, np.pi**2 / 3, 2.0 / safe**2)
kinetic = kinetic * (-1.0)**np.abs(difference) / (2 * mass * dx**2)


def vibrational_states(potential):
    return eigh(kinetic + np.diag(potential), subset_by_index=[0, 23])


morse = vibrational_states(depth * (1 - np.exp(-a * x))**2)
grid_E, grid_psi = morse
v = np.arange(4)
morse_E = w0 * (v + 0.5) - a**2 / (2 * mass) * (v + 0.5)**2
assert np.allclose(grid_E[:4], morse_E, rtol=0, atol=1e-10)
grid_x = grid_psi.T @ (x[:, None] * grid_psi)
assert abs(abs(grid_x[1, 0]) / x10 - 1) < 1e-7
assert abs((grid_x[2, 1] / grid_x[1, 0])**2 / r2 - 1) < 1e-7


def full_levels(states, lam, wc, offset=0.0, self_energy=1.0,
                n_vib=16, n_ph=10):
    """Five lowest excitation energies of the full Hamiltonian."""
    E, psi = states[0][:n_vib], states[1][:, :n_vib]
    x00 = np.sum(x * psi[:, 0]**2)
    dipole = slope * (x - x00) + offset
    d1 = psi.T @ (dipole[:, None] * psi)
    d2 = psi.T @ (dipole[:, None]**2 * psi)
    b = np.diag(np.sqrt(np.arange(1, n_ph)), 1)
    one_v, one_p = np.eye(n_vib), np.eye(n_ph)
    H = np.kron(np.diag(E), one_p)
    H += np.kron(one_v, wc * np.diag(np.arange(n_ph)))
    H -= lam * np.sqrt(wc / 2) * np.kron(d1, b + b.T)
    H += self_energy * 0.5 * lam**2 * np.kron(d2, one_p)
    levels = eigh(H, eigvals_only=True, subset_by_index=[0, 5])
    return levels[1:] - levels[0]


def block_two(alpha, ratio2):
    """Two-excitation block over G; order |0,2>, |1,1>, |2,0>."""
    r = np.sqrt(ratio2)
    return np.array([[0, np.sqrt(2), 0], [np.sqrt(2), 0, r], [0, r, -alpha]])


def cubic_roots(alpha, ratio2):
    """Trigonometric roots of the cubic, in ascending order."""
    p = -(2 + ratio2) - alpha**2 / 3
    q = 2 * alpha**3 / 27 + alpha * (ratio2 - 4) / 3
    angle = np.arccos(1.5 * q / p * np.sqrt(-3 / p)) / 3
    k = np.array([2, 1, 0])
    return 2 * np.sqrt(-p / 3) * np.cos(angle - 2 * np.pi * k / 3) - alpha / 3


def coupling(lam):
    return lam * np.sqrt(w10 / 2) * slope * x10


def block_levels(lam):
    G = coupling(lam)
    eps = cubic_roots(Delta / G, r2)
    return np.concatenate([[w10 - G, w10 + G], 2 * w10 + G * eps])


def corrected_levels(lam, with_self_energy=True):
    """Blocks plus leading nonresonant shifts of a near-harmonic molecule."""
    G = coupling(lam)
    unit = G**2 / w10
    s = 2.0 if with_self_energy else 0.0
    one = np.array([[-0.5 * unit, G], [G, (s - 0.5) * unit]])
    two = G * block_two(Delta / G, r2)
    two = two + unit * np.diag([-1.0, s - 1.0, 2 * s - 1.0])
    return np.concatenate([w10 + np.linalg.eigvalsh(one),
                           2 * w10 + np.linalg.eigvalsh(two)])


def nonlinear_shifts(levels):
    low, up = levels[:2]
    return levels[2:] - np.array([2 * low, low + up, 2 * up])


# Cubic roots, their slopes and the two limiting expansions
for alpha in [0.0, 0.3, 1.3, 5.0, 20.0]:
    values, vectors = np.linalg.eigh(block_two(alpha, r2))
    assert np.allclose(cubic_roots(alpha, r2), values, atol=1e-10)
    h = 1e-4
    slopes = (cubic_roots(alpha + h, r2) - cubic_roots(alpha - h, r2)) / (2*h)
    assert np.allclose(slopes, -vectors[2]**2, atol=1e-6)
small, large = 0.05, 50.0
small_series = np.array([-2 - small/4 - 5*small**2/64, -small/2,
                         2 - small/4 + 5*small**2/64])
large_series = np.array([-large - 2/large, -np.sqrt(2) + 1/large,
                         np.sqrt(2) + 1/large])
assert np.max(np.abs(np.linalg.eigvalsh(block_two(small, 2.0))
                     - small_series)) < 0.1 * small**3
assert np.max(np.abs(np.linalg.eigvalsh(block_two(large, 2.0))
                     - large_series)) < 2 / large**2

# Full Hamiltonian against the blocks, with and without corrections
full = {lam: full_levels(morse, lam, w10) for lam in lam_scan}
for lam in lam_scan:
    unit = coupling(lam)**2 / w10
    assert np.max(np.abs(full[lam] - block_levels(lam))) < 4 * unit
    assert np.max(np.abs(full[lam] - corrected_levels(lam))) < 0.3 * unit
no_self = full_levels(morse, lam_example, w10, self_energy=0.0)
unit_example = coupling(lam_example)**2 / w10
# The uncancelled static displacement of the mode allows a larger remainder.
assert np.max(np.abs(no_self - corrected_levels(lam_example, False))) \
    < 0.4 * unit_example

# Basis convergence and independence of a constant dipole
strong = lam_scan[-1]
larger = full_levels(morse, strong, w10, n_vib=22, n_ph=14)
assert np.allclose(larger, full[strong], rtol=0, atol=1e-9)
shifted = full_levels(morse, lam_example, w10, offset=1.0)
assert np.allclose(shifted, full[lam_example], rtol=0, atol=1e-9)

# Much of the level error cancels in the nonlinear shifts at strong coupling
level_error = np.abs(full[strong] - block_levels(strong))[2:]
shift_error = np.abs(nonlinear_shifts(full[strong])
                     - nonlinear_shifts(block_levels(strong)))
assert np.max(shift_error) < 0.5 * np.min(level_error)

# Harmonic molecule: exact normal frequencies and their sums
harmonic = vibrational_states(0.5 * mass * w10**2 * x**2)
G_h = strong * slope / (2 * np.sqrt(mass))
minus = np.sqrt(w10**2 + G_h**2) - G_h
plus = np.sqrt(w10**2 + G_h**2) + G_h
expected = [minus, plus, 2 * minus, minus + plus, 2 * plus]
assert np.allclose(full_levels(harmonic, strong, w10), expected,
                   rtol=0, atol=1e-9)

# Worked example
G = coupling(lam_example)
alpha = Delta / G
eps, vectors = np.linalg.eigh(block_two(alpha, r2))
block = block_levels(lam_example)
corrected = corrected_levels(lam_example)
exact = full[lam_example]
volume = 4 * np.pi / lam_example**2 * bohr_nm**3


def row(values, digits):
    return " ".join(f"{value:.{digits}f}" for value in values)


print(f"mass {mass:.0f} a.u., depth {depth} a.u., a {a} a.u.")
print(f"dipole slope {slope} a.u., lambda {lam_example} a.u.")
print(f"mode volume from lambda: {volume:.2f} nm^3")
print(f"Morse N = {N:.4f}")
print(f"w0  = {w0*micro:.2f} microhartree")
print(f"w10 = {w10*micro:.2f} microhartree = {w10*to_cm:.1f} cm^-1")
print(f"w21 = {w21*micro:.2f} microhartree")
print(f"Delta = {Delta*micro:.2f} microhartree = {Delta*to_cm:.2f} cm^-1")
print(f"x10 = {x10:.6f} bohr, x21 = {x10*np.sqrt(r2):.6f} bohr")
print(f"r2 = {r2:.5f}")
print(f"G = {G*micro:.3f} microhartree = {G*to_cm:.2f} cm^-1")
print(f"alpha = Delta/G = {alpha:.4f}")
print(f"G^2/w10 = {unit_example*micro:.3f} microhartree")
print("eps, low/mid/top:", row(eps, 4))
print("weight of |0,2>:", row(vectors[0]**2, 4))
print("weight of |1,1>:", row(vectors[1]**2, 4))
print("weight of |2,0>:", row(vectors[2]**2, 4))
print("Levels above ground: LP, UP, two-excitation low/mid/top")
print("block, microhartree:", row(block * micro, 2))
print("corrected, microhartree:", row(corrected * micro, 2))
print("full, microhartree:", row(exact * micro, 2))
print("full, cm^-1:", row(exact * to_cm, 1))
print("nonlinear shifts low/mid/top, microhartree")
print("block:", row(nonlinear_shifts(block) * micro, 2))
print("full:", row(nonlinear_shifts(exact) * micro, 2))
print("Scan: eps and nonlinear shift/Delta, low/mid/top")
for lam in lam_scan:
    g = coupling(lam)
    print(f"lambda {lam} a.u., G {g*micro:.2f} microhartree, "
          f"Delta/G {Delta/g:.3f}")
    print("  eps block:", row(cubic_roots(Delta / g, r2), 3),
          "| full:", row((full[lam][2:] - 2 * w10) / g, 3))
    print("  shift/Delta block:",
          row(nonlinear_shifts(block_levels(lam)) / Delta, 3),
          "| full:", row(nonlinear_shifts(full[lam]) / Delta, 3))
print(f"at lambda {strong} a.u., errors of block model, microhartree")
print("levels:", row(level_error * micro, 2),
      "| shifts:", row(shift_error * micro, 2))
print("OK")
```

Printed output:

```
mass 12500 a.u., depth 0.4 a.u., a 1.2 a.u.
dipole slope 1.0 a.u., lambda 0.02 a.u.
mode volume from lambda: 4.66 nm^3
Morse N = 82.8333
w0  = 9600.00 microhartree
w10 = 9484.80 microhartree = 2081.7 cm^-1
w21 = 9369.60 microhartree
Delta = 115.20 microhartree = 25.28 cm^-1
x10 = 0.064743 bohr, x21 = 0.091838 bohr
r2 = 2.01214
G = 89.171 microhartree = 19.57 cm^-1
alpha = Delta/G = 1.2919
G^2/w10 = 0.838 microhartree
eps, low/mid/top: -2.4873 -0.5838 1.7792
weight of |0,2>: 0.1184 0.5392 0.3424
weight of |1,1>: 0.3661 0.0919 0.5420
weight of |2,0>: 0.5155 0.3689 0.1156
Levels above ground: LP, UP, two-excitation low/mid/top
block, microhartree: 9395.63 9573.97 18747.80 18917.54 19128.26
corrected, microhartree: 9396.04 9574.39 18749.30 18918.09 19128.72
full, microhartree: 9396.05 9574.39 18749.33 18918.07 19128.71
full, cm^-1: 2062.2 2101.3 4115.0 4152.0 4198.3
nonlinear shifts low/mid/top, microhartree
block: -43.45 -52.06 -19.68
full: -42.77 -52.36 -20.07
Scan: eps and nonlinear shift/Delta, low/mid/top
lambda 0.005 a.u., G 22.29 microhartree, Delta/G 5.168
  eps block: -5.555 -1.184 1.571 | full: -5.548 -1.184 1.572
  shift/Delta block: -0.688 -0.229 -0.083 | full: -0.687 -0.230 -0.083
lambda 0.01 a.u., G 44.59 microhartree, Delta/G 2.584
  eps block: -3.323 -0.931 1.670 | full: -3.312 -0.930 1.672
  shift/Delta block: -0.512 -0.360 -0.128 | full: -0.509 -0.362 -0.129
lambda 0.02 a.u., G 89.17 microhartree, Delta/G 1.292
  eps block: -2.487 -0.584 1.779 | full: -2.470 -0.578 1.784
  shift/Delta block: -0.377 -0.452 -0.171 | full: -0.371 -0.455 -0.174
lambda 0.04 a.u., G 178.34 microhartree, Delta/G 0.646
  eps block: -2.202 -0.314 1.870 | full: -2.176 -0.297 1.883
  shift/Delta block: -0.312 -0.486 -0.202 | full: -0.301 -0.489 -0.210
lambda 0.08 a.u., G 356.68 microhartree, Delta/G 0.323
  eps block: -2.093 -0.160 1.930 | full: -2.048 -0.124 1.962
  shift/Delta block: -0.287 -0.495 -0.218 | full: -0.265 -0.501 -0.234
at lambda 0.08 a.u., errors of block model, microhartree
levels: 15.94 12.78 11.49 | shifts: 2.52 0.63 1.90
OK
```
